# Inertial sum rule for the refractive index, worked through to an SiO₂ model film

**Conventions.** I plot spectra against photon energy $E=\hbar\omega$, with fields varying as $e^{-i\omega t}$. The complex index is $N=n+ik=\sqrt{\epsilon}$, with $k\ge 0$ for $E>0$. The film is passive, non-magnetic and insulating, and its response is linear and local. I describe it by a finite sum of damped oscillators,

$$\epsilon(E)=1+\sum_j\frac{S_j}{E_j^2-E^2-i\Gamma_jE},\qquad S_j,\;E_j,\;\Gamma_j>0 .$$

The target is

$$\int_0^\infty\,[n(E)-1]\,dE=0 .$$

Dividing by $\hbar$ turns this into the same statement over angular frequency.

## Problem 1. Is the index itself causal?

*Show that $N$, and not just $\epsilon$, is analytic in the upper half of the complex $E$ plane.*

**Solution.** A square root has a branch point where its argument vanishes, so I have to exclude zeros of $\epsilon$. I put $E=x+iy$ with $y\ge0$. The denominator of one oscillator becomes

$$D_j=E_j^2-x^2+y^2+\Gamma_jy-i\,x\,(2y+\Gamma_j).$$

- For $x\neq0$ the imaginary part of $D_j$ is nonzero, and $\operatorname{Im}(1/D_j)=x(2y+\Gamma_j)/|D_j|^2$ has the sign of $x$. Every oscillator contributes with this same sign, so $\operatorname{Im}\epsilon\neq0$.
- For $x=0$ each $D_j$ is real and positive, so $\epsilon$ is real and larger than 1.

Hence $\epsilon$ has no poles for $y\ge0$, and it never touches zero or the negative real axis there. The principal square root of $\epsilon$ is therefore analytic for $y>0$ and continuous down to the real axis. For real $E>0$ it has $n>0$ and $k>0$, which is the branch I chose.

## Problem 2. How fast does the index approach 1?

*Find the leading terms of $N-1$ at large $|E|$.*

**Solution.** Expanding one oscillator in powers of $1/E$ gives

$$\frac{S_j}{E_j^2-E^2-i\Gamma_jE}=-\frac{S_j}{E^2}+\frac{i\Gamma_jS_j}{E^3}+O(E^{-4}).$$

I define the total strength $E_p^2=\sum_jS_j$. With $\sqrt{1+\chi}=1+\chi/2+O(\chi^2)$ and $\chi=\epsilon-1$,

$$N-1=-\frac{E_p^2}{2E^2}+\frac{i}{2E^3}\sum_j\Gamma_jS_j+O(E^{-4}).$$

The first term has the free-electron form: the resonance energies and dampings have dropped out of it. On the real axis the $E^{-3}$ term is purely imaginary, so

$$n-1=-\frac{E_p^2}{2E^2}+O(E^{-4}).$$

## Problem 3. The sum rule

*Combine the two results into a statement about $n$ alone.*

**Solution.** I integrate $N-1$ along the real axis from $-R$ to $R$ and close the path with a semicircle of radius $R$ in the upper half-plane. By Problem 1 there is no singularity inside, so Cauchy's theorem makes the closed integral zero.

By Problem 2 there is a constant $M$ with $|N-1|\le M/R^2$ on the semicircle once $R$ is large enough. The semicircle has length $\pi R$, so its contribution is at most $\pi M/R$ and vanishes as $R\to\infty$. What remains is

$$\int_{-\infty}^{\infty}[N(E)-1]\,dE=0 .$$

For real $E$ the oscillator sum obeys $\epsilon(-E)=\epsilon(E)^*$, so $n$ is even and $k$ is odd. The $k$ part cancels between the two half-axes, while the $n$ part doubles:

$$\boxed{\int_0^\infty[n(E)-1]\,dE=0}$$

The area of $n$ above 1 equals the area below 1. This is a balance of areas over the whole spectrum, and it does not require balance within any one band.

## Problem 4. What does a finite range leave over?

*The spectrum is known up to an energy $W$ above all resonances. What should the integral up to $W$ give?*

**Solution.** The sum rule converts the known part into minus the unknown tail, and Problem 2 supplies the tail:

$$\int_0^W(n-1)\,dE=-\int_W^\infty(n-1)\,dE=\frac{E_p^2}{2W}+O(W^{-3}).$$

For large $W$ the truncated integral is positive and falls as $1/W$. Its leading coefficient counts the strength of all oscillators, including the core ones.

## Problem 5. A form of $n-1$ fit for the X-ray range

*Write $n-1$ in real quantities, without subtracting two nearly equal numbers when $\epsilon$ is close to 1.*

**Solution.** I write $\epsilon=1+a+ib$ with

$$a=\sum_j\frac{S_j(E_j^2-E^2)}{(E_j^2-E^2)^2+\Gamma_j^2E^2},\qquad b=\sum_j\frac{S_j\Gamma_jE}{(E_j^2-E^2)^2+\Gamma_j^2E^2}.$$

From $n^2-k^2=1+a$ and $n^2+k^2=|\epsilon|$ follows

$$n=\sqrt{\frac{|\epsilon|+1+a}{2}},\qquad n^2-1=\frac{(|\epsilon|-1)+a}{2}.$$

I replace $|\epsilon|-1$ by $(|\epsilon|^2-1)/(|\epsilon|+1)$ and divide by $n+1$:

$$n-1=\frac{1}{2(n+1)}\left[a+\frac{2a+a^2+b^2}{|\epsilon|+1}\right].$$

## Problem 6. SiO₂ from the phonon to the core range

*Build a model SiO₂ film with phonon, valence and core oscillators. Check the balance, and find what the phonon and the core contribute.*

**Solution.** I assume a density $\mathcal N$ of 2.2 × 10²² cm$^{-3}$ SiO₂ formula units. An electronic group with $f_j$ electrons per formula unit gets

$$S_j=f_j\,\frac{\hbar^2\mathcal N e^2}{\varepsilon_0m_e}.$$

I assume that the strengths follow the shell occupations: $f_j=$ 16 for the valence group, 8 for Si L, 4 for the two O K shells together and 2 for Si K. They add up to the 30 electrons of one formula unit. The phonon gets $S=\Delta\epsilon\,E_j^2$ with an assumed static contribution $\Delta\epsilon=$ 1.5. All energies and widths in the table are assumed too, so the results below belong to this model.

| Oscillator | $E_j$ (eV) | $\Gamma_j$ (eV) | $S_j$ (eV²) |
|---|---|---|---|
| Phonon | 0.1 | 0.02 | 0.0150 |
| Valence | 20 | 10 | 485 |
| Si L | 120 | 40 | 243 |
| O K | 550 | 100 | 121 |
| Si K | 1900 | 300 | 60.7 |

**Balance.** I integrate the expression of Problem 5 numerically, range by range:

| Range | $\int(n-1)\,dE$ (eV) |
|---|---|
| 0 to 1 eV, with the phonon | 0.4989 |
| 1 to 100 eV, with the valence resonance | 3.0512 |
| 100 to 10000 eV, with the core resonances | -3.5046 |
| above 10000 eV | -0.0455 |

The first two ranges give a positive area, and the last two cancel it. An integral stopped at 100 eV would leave 3.55 eV uncancelled.

**Remainder.** Up to $W=$ 10000 eV the integral is 0.04555 eV. The leading term $E_p^2/(2W)$ of Problem 4 gives 0.04550 eV, a difference of 0.094 percent. With the core strengths left out of $E_p^2$, the same term would give 0.0243 eV. The core groups therefore supply the other 0.0212 eV of the leading term.

**Phonon.** I now remove the phonon and keep everything else. The new spectrum is again a sum of damped oscillators, so it obeys the sum rule by itself. The change in $n$ caused by the phonon must then integrate to zero:

$$\int_0^\infty\left[n_{\text{with}}-n_{\text{without}}\right]dE=0 .$$

In the model the phonon adds 0.00510 eV of area below 1 eV and removes the same area above it. The phonon thus redistributes the area of $n-1$ over energy without changing the total, and with all ranges included

$$\int_0^\infty[n_{\text{model}}(E)-1]\,dE=0 .$$